# Absorption Width of a Carbon–Sulfur Oscillator on a Repulsive Slope: a numerical check

```python
"""Reflection principle for a C-S stretch excited onto a repulsive slope.

Result under test: for a harmonic ground state (reduced mass mu, angular
frequency omega) and an upper potential V_v - F*x, the absorption band has
    FWHM = 2*sqrt(2 ln 2)*F*sigma,  sigma = sqrt(hbar/(2 mu omega)),
to leading order in hbar*omega/(F*sigma).
x: bond extension; F: slope; V_v: vertical energy above the ground minimum.
Internal units: eV, angstrom, fs; mass in eV fs^2/angstrom^2.
The spectrum is the Franck-Condon density against photon energy.
"""
import numpy as np
from scipy import constants as const
from scipy.special import airy

hbar = const.hbar / const.e * 1e15
mass_unit = const.atomic_mass * 1e10 / const.e
hc_ev_nm = const.h * const.c / const.e * 1e9
gauss_factor = 2 * np.sqrt(2 * np.log(2))

# Inputs
wavenumber = 700.0        # cm^-1
slope = 4.0               # eV/angstrom
vertical = 5.4            # eV
temperature = 300.0       # K
asymptote = 3.0           # eV, assumed for the curved wall
matrix_fwhm = 0.20        # eV, assumed broadening by the resist matrix
exposure_nm = 248.0
m_c, m_s, m_h = 12.0, 31.972, 1.00783   # atomic masses in u

omega = 2 * np.pi * const.c * wavenumber * 100 * 1e-15
quantum = hbar * omega
mu_u = m_c * m_s / (m_c + m_s)
mu = mu_u * mass_unit


def rms_extension(mass):
    return np.sqrt(hbar / (2 * mass * omega))


def peak_and_width(energy, density):
    """Peak by a parabola, full width at half maximum by interpolation."""
    i = int(np.argmax(density))
    step = energy[1] - energy[0]
    lo, mid, hi = density[i - 1:i + 2]
    offset = 0.5 * (lo - hi) / (lo - 2 * mid + hi)
    half = 0.5 * (mid - 0.25 * (lo - hi) * offset)
    above = np.where(density >= half)[0]
    a, b = above[0], above[-1]
    left = energy[a - 1] + step * (half - density[a - 1]) / (
        density[a] - density[a - 1])
    right = energy[b] + step * (density[b] - half) / (
        density[b] - density[b + 1])
    return energy[i] + offset * step, right - left


def airy_spectrum(mass, force):
    """Squared overlaps of psi_0 with energy-normalised slope states."""
    s = rms_extension(mass)
    x = np.linspace(-8 * s, 8 * s, 801)
    psi = (2 * np.pi * s**2) ** -0.25 * np.exp(-x**2 / (4 * s**2))
    photon = vertical + np.linspace(-8, 8, 1201) * force * s
    total = photon + quantum / 2
    length = (hbar**2 / (2 * mass * force)) ** (1 / 3)
    arg = -(x[None, :] + (total[:, None] - vertical) / force) / length
    overlap = airy(arg)[0] @ psi * (x[1] - x[0])
    return photon, (overlap / (length * np.sqrt(force))) ** 2


sigma = rms_extension(mu)
spread = slope * sigma
fwhm = gauss_factor * spread
ratio = quantum / spread
tau = hbar / spread

# Grid Hamiltonians
dx = 0.01
grid = np.arange(-0.8, 2.6 + dx / 2, dx)
diff = np.arange(grid.size)[:, None] - np.arange(grid.size)[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = hbar**2 / (2 * mu * dx**2) * np.where(
    diff == 0, np.pi**2 / 3, 2.0 * (-1.0) ** np.abs(diff) / safe**2)

# Zero-point spread from diagonalization
e_ground, v_ground = np.linalg.eigh(
    kinetic + np.diag(0.5 * mu * omega**2 * grid**2))
sigma_grid = np.sqrt(np.sum(v_ground[:, 0]**2 * grid**2))
assert abs(e_ground[0] / (quantum / 2) - 1) < 1e-6
assert abs(sigma_grid / sigma - 1) < 1e-6

# Harmonic states for the thermal sums
n_levels = 8
y = grid / (np.sqrt(2) * sigma)
states = [(2 * np.pi * sigma**2) ** -0.25 * np.exp(-y**2 / 2)]
states.append(np.sqrt(2) * y * states[0])
for n in range(1, n_levels - 1):
    states.append(np.sqrt(2 / (n + 1)) * y * states[n]
                  - np.sqrt(n / (n + 1)) * states[n - 1])
kt = const.k * temperature / const.e
weights = np.exp(-np.arange(n_levels) * quantum / kt)
weights /= weights.sum()

times = np.arange(0, 25.0001, 0.05)
photon_grid = vertical + np.linspace(-1.5, 1.5, 1501)


def autocorrelation(eigen, psi):
    energies, vectors = eigen
    prob = (vectors.T @ psi) ** 2 * dx
    return np.exp(-1j * np.outer(times, energies) / hbar) @ prob


def grid_spectrum(eigen, level):
    corr = autocorrelation(eigen, states[level])
    corr[0] *= 0.5
    total = photon_grid + (level + 0.5) * quantum
    phase = np.exp(1j * np.outer(total, times) / hbar)
    return (phase @ corr).real * (times[1] - times[0]) / (np.pi * hbar)


linear = np.linalg.eigh(kinetic + np.diag(vertical - slope * grid))

# Closed form of the overlap against the diagonalized Hamiltonian
closed = (np.exp(-1j * vertical * times / hbar)
          * np.exp(-spread**2 * times**2 / (2 * hbar**2))
          * np.exp(-1j * slope**2 * times**3 / (24 * mu * hbar))
          / np.sqrt(1 + 0.5j * omega * times))
assert np.max(np.abs(closed - autocorrelation(linear, states[0]))) < 1e-6

# Full linear-slope spectrum, its moments, peak and width
photon, density = airy_spectrum(mu, slope)
de = photon[1] - photon[0]
norm = density.sum() * de
mean = (photon * density).sum() * de / norm
variance = ((photon - mean)**2 * density).sum() * de / norm
third = ((photon - mean)**3 * density).sum() * de / norm
third_formula = -spread**2 * quantum / 2 + quantum**3 / 8
assert abs(norm - 1) < 1e-4
assert abs(mean - (vertical - quantum / 4)) < 1e-4
assert abs(variance / (spread**2 + quantum**2 / 8) - 1) < 1e-3
assert abs(third / third_formula - 1) < 1e-2
peak_full, fwhm_full = peak_and_width(photon, density)
assert abs(fwhm_full / fwhm - 1) < 0.03
assert abs(peak_full - vertical) < quantum / 10
assert abs(fwhm - 0.5) < 0.02
fwhm_grid = peak_and_width(photon_grid, grid_spectrum(linear, 0))[1]
assert abs(fwhm_grid / fwhm_full - 1) < 1e-3

# The relative width error should fall as the inverse square of the slope
error = fwhm_full / fwhm - 1
fwhm_steep = peak_and_width(*airy_spectrum(mu, 2 * slope))[1]
error_steep = fwhm_steep / (2 * fwhm) - 1
assert 3 < error / error_steep < 5

# Temperature
thermal_factor = 1 / np.tanh(quantum / (2 * kt))
thermal_x2 = sum(w * np.sum(s**2 * grid**2) * dx
                 for w, s in zip(weights, states))
assert abs(thermal_x2 / (sigma**2 * thermal_factor) - 1) < 1e-6
fwhm_warm = fwhm * np.sqrt(thermal_factor)
warm_density = sum(w * grid_spectrum(linear, n)
                   for n, w in enumerate(weights))
fwhm_warm_full = peak_and_width(photon_grid, warm_density)[1]
assert abs(fwhm_warm_full / fwhm_warm - 1) < 0.04

# Curved wall with the same vertical energy and slope at x = 0
wall_height = vertical - asymptote
wall_length = wall_height / slope
curved = np.linalg.eigh(kinetic + np.diag(
    asymptote + wall_height * np.exp(-grid / wall_length)))
fwhm_curved = peak_and_width(photon_grid, grid_spectrum(curved, 0))[1]
x_map = -wall_length * np.log((photon_grid - asymptote) / wall_height)
mapped = np.exp(-x_map**2 / (2 * sigma**2)) / (photon_grid - asymptote)
fwhm_mapped = peak_and_width(photon_grid, mapped)[1]
assert abs(fwhm_curved / fwhm_mapped - 1) < 0.04

# Photon-energy prefactor and matrix broadening
peak_pref, fwhm_pref = peak_and_width(photon, photon * density)
matrix_sigma = matrix_fwhm / gauss_factor
kernel = np.exp(-(photon - vertical)**2 / (2 * matrix_sigma**2))
kernel /= kernel.sum()
fwhm_matrix = peak_and_width(
    photon, np.convolve(density, kernel, mode="same"))[1]
assert abs(fwhm_matrix / np.hypot(fwhm_full, matrix_fwhm) - 1) < 0.01

# Rigid fragments moving along the bond without rotation.
# omega is held fixed, so the implied C-S force constant rises in proportion
# to the mass, far above that of a single bond. With the bond stiffness kept,
# sigma would fall only as the inverse fourth root of the mass, and the cold
# reflection width would be about 0.31 eV.
phenyl = 6 * m_c + 5 * m_h
diphenylsulfur = m_s + 2 * phenyl
mu_rigid_u = phenyl * diphenylsulfur / (phenyl + diphenylsulfur)
sigma_rigid = rms_extension(mu_rigid_u * mass_unit)
fwhm_rigid = gauss_factor * slope * sigma_rigid
fwhm_rigid_full = peak_and_width(
    *airy_spectrum(mu_rigid_u * mass_unit, slope))[1]

# Engineering numbers
blue_nm = hc_ev_nm / (vertical + fwhm / 2)
red_nm = hc_ev_nm / (vertical - fwhm / 2)
exposure_ev = hc_ev_nm / exposure_nm
relative_gauss = np.exp(-(exposure_ev - vertical)**2 / (2 * spread**2))
relative_full = np.interp(exposure_ev, photon, density) / density.max()


def show(label, value, digits, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Wavenumber", wavenumber, 0, "cm^-1")
show("Slope F", slope, 1, "eV/angstrom")
show("Vertical energy V_v", vertical, 2, "eV")
show("Mass of C", m_c, 3, "u")
show("Mass of S", m_s, 3, "u")
show("Reduced mass C-S", mu_u, 3, "u")
show("Vibrational quantum", quantum, 4, "eV")
show("Angular frequency", omega, 4, "rad/fs")
show("rms extension sigma", sigma, 4, "angstrom")
show("sigma from diagonalization", sigma_grid, 4, "angstrom")
show("Energy spread F*sigma", spread, 4, "eV")
show("Reflection FWHM", fwhm, 4, "eV")
show("Ratio hbar*omega/(F*sigma)", ratio, 3)
show("Overlap decay time tau", tau, 2, "fs")
show("Distance moved in tau", slope * tau**2 / (2 * mu), 4, "angstrom")
show("Peak wavelength", hc_ev_nm / vertical, 1, "nm")
show("Half-maximum, short side", blue_nm, 1, "nm")
show("Half-maximum, long side", red_nm, 1, "nm")
show("Reflection FWHM in wavelength", red_nm - blue_nm, 1, "nm")
show("Full linear-slope FWHM", fwhm_full, 4, "eV")
show("Relative width error, F", 100 * error, 2, "%")
show("Relative width error, 2F", 100 * error_steep, 2, "%")
show("Full spectrum mean", mean, 4, "eV")
show("Full spectrum peak", peak_full, 4, "eV")
show("Full spectrum standard deviation", np.sqrt(variance), 4, "eV")
show("Full spectrum skewness", third / variance**1.5, 3)
show("Exposure wavelength", exposure_nm, 0, "nm")
show("Exposure photon energy", exposure_ev, 3, "eV")
show("Density at exposure / peak, reflection", relative_gauss, 3)
show("Density at exposure / peak, full", relative_full, 3)
show("Temperature", temperature, 0, "K")
show("Thermal factor coth", thermal_factor, 4)
show("Thermal reflection FWHM", fwhm_warm, 4, "eV")
show("Thermal full FWHM", fwhm_warm_full, 4, "eV")
show("Assumed asymptote of curved wall", asymptote, 1, "eV")
show("Decay length of curved wall", wall_length, 2, "angstrom")
show("Curved wall, mapped FWHM", fwhm_mapped, 4, "eV")
show("Curved wall, full FWHM", fwhm_curved, 4, "eV")
show("FWHM with photon-energy prefactor", fwhm_pref, 4, "eV")
show("Peak shift by prefactor", 1000 * (peak_pref - peak_full), 1, "meV")
show("Assumed matrix broadening FWHM", matrix_fwhm, 2, "eV")
show("FWHM with matrix broadening", fwhm_matrix, 4, "eV")
show("Rigid-fragment reduced mass", mu_rigid_u, 2, "u")
show("Rigid-fragment sigma at fixed frequency", sigma_rigid, 4, "angstrom")
show("Rigid-fragment hbar*omega/(F*sigma) at fixed frequency",
     quantum / (slope * sigma_rigid), 3)
show("Rigid-fragment reflection FWHM at fixed frequency", fwhm_rigid, 4, "eV")
show("Rigid-fragment full FWHM at fixed frequency", fwhm_rigid_full, 4, "eV")
print("success")
```

Printed output:

```
Wavenumber: 700 cm^-1
Slope F: 4.0 eV/angstrom
Vertical energy V_v: 5.40 eV
Mass of C: 12.000 u
Mass of S: 31.972 u
Reduced mass C-S: 8.725 u
Vibrational quantum: 0.0868 eV
Angular frequency: 0.1319 rad/fs
rms extension sigma: 0.0525 angstrom
sigma from diagonalization: 0.0525 angstrom
Energy spread F*sigma: 0.2101 eV
Reflection FWHM: 0.4949 eV
Ratio hbar*omega/(F*sigma): 0.413
Overlap decay time tau: 3.13 fs
Distance moved in tau: 0.0217 angstrom
Peak wavelength: 229.6 nm
Half-maximum, short side: 219.5 nm
Half-maximum, long side: 240.6 nm
Reflection FWHM in wavelength: 21.1 nm
Full linear-slope FWHM: 0.5028 eV
Relative width error, F: 1.61 %
Relative width error, 2F: 0.44 %
Full spectrum mean: 5.3783 eV
Full spectrum peak: 5.3984 eV
Full spectrum standard deviation: 0.2124 eV
Full spectrum skewness: -0.192
Exposure wavelength: 248 nm
Exposure photon energy: 4.999 eV
Density at exposure / peak, reflection: 0.162
Density at exposure / peak, full: 0.207
Temperature: 300 K
Thermal factor coth: 1.0722
Thermal reflection FWHM: 0.5124 eV
Thermal full FWHM: 0.5168 eV
Assumed asymptote of curved wall: 3.0 eV
Decay length of curved wall: 0.60 angstrom
Curved wall, mapped FWHM: 0.4919 eV
Curved wall, full FWHM: 0.5007 eV
FWHM with photon-energy prefactor: 0.5006 eV
Peak shift by prefactor: 8.4 meV
Assumed matrix broadening FWHM: 0.20 eV
FWHM with matrix broadening: 0.5404 eV
Rigid-fragment reduced mass: 54.48 u
Rigid-fragment sigma at fixed frequency: 0.0210 angstrom
Rigid-fragment hbar*omega/(F*sigma) at fixed frequency: 1.032
Rigid-fragment reflection FWHM at fixed frequency: 0.1980 eV
Rigid-fragment full FWHM at fixed frequency: 0.2121 eV
success
```
